# Thermal stability and diameter of an antiferromagnetic pinning grain: verification in Python

```python
# Result under test: a cylindrical antiferromagnetic grain with two equal wells
# has mean dwell time tau = tau0*exp(K*V/(kB*T)), so its diameter must be
#     d = sqrt(4*kB*T*ln(tau/tau0)/(pi*K*t)).
# K: uniaxial anisotropy (J/m3), t: thickness (m), V: volume (m3),
# T: temperature (K), tau0: attempt time (s), J: interface exchange (J/m2).
# Internal quantities are in SI units; printed units are stated in the labels.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jnp_zeros, jv, jvp

kB = const.k
year = const.Julian_year
day = const.day
nm = 1e-9
K, t, T, tau0 = 5e5, 5*nm, 300.0, 1e-9
target = 10*year


def diameter(time, temp=T, aniso=K, attempt=tau0):
    return np.sqrt(4*kB*temp*np.log(time/attempt)/(np.pi*aniso*t))


def lifetime(d, temp=T, aniso=K, attempt=tau0):
    return attempt*np.exp(aniso*np.pi*d**2*t/(4*kB*temp))


d0 = diameter(target)
log_ratio = np.log(target/tau0)
volume = np.pi*d0**2*t/4
barrier = K*volume
assert abs(d0/nm - 9.2) < 0.05

# Independent diameter: sliced disc area, numerical barrier, root search.
unit_disc_area = quad(lambda x: 2*np.sqrt(1 - x*x), -1, 1)[0]


def numerical_barrier_per_area(J):
    def energy(angle):
        return K*t*np.sin(angle)**2 - J*np.cos(angle)
    top = minimize_scalar(lambda a: -energy(a), bounds=(0.1, np.pi - 0.1),
                          method="bounded", options={"xatol": 1e-10})
    return energy(top.x) - energy(np.pi)


def numerical_diameter(J):
    areal_barrier = numerical_barrier_per_area(J)

    def mismatch(d):
        area = unit_disc_area*(d/2)**2
        return areal_barrier*area/(kB*T) - np.log(target/tau0)
    return brentq(mismatch, 2*nm, 40*nm, xtol=1e-18)


J = 2e-4
j = J/(2*K*t)
d_coupled = d0/(1 - j)
assert abs(numerical_diameter(0.0)/d0 - 1) < 1e-7
assert abs(numerical_diameter(J)/d_coupled - 1) < 1e-7
coupled_life = tau0*np.exp(barrier*(1 - j)**2/(kB*T))

# Thermal diffusion of a unit vector: mean escape time in units of 1/diffusion.
# The common factor exp(s) is removed to keep the integrand moderate.


def scaled_escape_time(s):
    def outer(c):
        inner = quad(lambda u: np.exp(-s*(1 - u*u)), c, 1,
                     epsabs=0, epsrel=1e-9)[0]
        return np.exp(-s*c*c)*inner/(1 - c*c)
    return 2*quad(outer, 0, 1, epsabs=0, epsrel=1e-7)[0]


s0 = barrier/(kB*T)
asymptotic = np.sqrt(np.pi)/(2*s0**1.5)
passage_ratio = scaled_escape_time(s0)/asymptotic
# The first omitted term of the high-barrier expansion is of relative size 1/s.
assert abs(passage_ratio - 1) < 2/s0
step = 1.0
passage_slope = 1 + np.log(scaled_escape_time(s0 + step)
                           / scaled_escape_time(s0 - step))/(2*step)
assert abs(passage_slope - (1 - 1.5/s0)) < 2/s0**2

# Sensitivity of lifetime to diameter.
h = 1e-5
sensitivity = 2*s0
finite_slope = np.log(lifetime(d0*(1 + h))/lifetime(d0*(1 - h)))/(2*h)
assert abs(finite_slope/sensitivity - 1) < 1e-6

# Two-well populations from the rate matrix.


def reversed_fraction(time, dwell):
    rates = np.array([[-1.0, 1.0], [1.0, -1.0]])/dwell
    return (expm(rates*time) @ np.array([1.0, 0.0]))[1]


flipped = (1 - np.exp(-2))/2
assert abs(reversed_fraction(target, target) - flipped) < 1e-12
allowed = 0.01
dwell_needed = -2*target/np.log(1 - 2*allowed)
assert abs(reversed_fraction(target, dwell_needed) - allowed) < 1e-12
d_retention = diameter(dwell_needed)

# Lowest non-uniform disc mode, with zero normal slope at the rim.
n = 600
dr = 1/n
r = (np.arange(n) + 0.5)*dr
faces = np.arange(n + 1)*dr
faces[-1] = 0.0
diagonal = (faces[:-1] + faces[1:])/(r*dr**2) + 1/r**2
off = -faces[1:-1]/(dr**2*np.sqrt(r[:-1]*r[1:]))
mode = np.sqrt(eigh_tridiagonal(diagonal, off, select="i",
                                select_range=(0, 0))[0][0])
root = jnp_zeros(1, 1)[0]
assert abs(mode/root - 1) < 1e-3
stiffness = 1e-11
d_uniform = 2*root*np.sqrt(stiffness/K)
phi = (np.arange(64) + 0.5)*2*np.pi/64
rr, pp = np.meshgrid(r, phi, indexing="ij")


def saddle_excess(d):
    amplitude, radius = 0.01, d/2
    u = amplitude*jv(1, root*rr)*np.cos(pp)
    radial = amplitude*root*jvp(1, root*rr)*np.cos(pp)/radius
    angular = -amplitude*jv(1, root*rr)*np.sin(pp)/(rr*radius)
    density = stiffness*(radial**2 + angular**2) + K*(np.cos(u)**2 - 1)
    return np.sum(density*rr)


assert saddle_excess(0.97*d_uniform) > 0 > saddle_excess(1.03*d_uniform)
assert d0 < d_uniform

# Tunnelling crossover from the unstable two-sublattice motion at the barrier.
sub_mag, B_E = 6e5, 500.0
B_A = K/sub_mag
gamma = const.physical_constants["electron gyromag. ratio"][0]


def torque(m):
    m1, m2 = m[:3], m[3:]
    axis = np.array([0.0, 0.0, 1.0])
    b1 = -B_E*m2 + B_A*m1[2]*axis
    b2 = -B_E*m1 + B_A*m2[2]*axis
    return -np.concatenate([np.cross(m1, b1), np.cross(m2, b2)])


saddle = np.array([1.0, 0, 0, -1.0, 0, 0])
eps = 1e-4
jacobian = np.array([(torque(saddle + eps*e) - torque(saddle - eps*e))/(2*eps)
                     for e in np.eye(6)]).T
growth = np.max(np.linalg.eigvals(jacobian).real)
assert abs(growth/np.sqrt(2*B_A*B_E) - 1) < 1e-5
omega = gamma*np.sqrt(2*B_A*B_E)
T_cross = const.hbar*omega/(2*np.pi*kB)
assert T_cross < 0.1*T

# Temperature of use and attempt time.
T_use, T_N = 353.0, 700.0
K_hot = K*(1 - T_use/T_N)/(1 - T/T_N)
d_hot = diameter(target, temp=T_use, aniso=K_hot)
short_attempt = 1e-12
d_short = diameter(target, attempt=short_attempt)

print(f"Thickness: {t/nm:.1f} nm")
print(f"Anisotropy at 300 K: {K:.2e} J/m3")
print(f"Temperature: {T:.0f} K")
print(f"Attempt time: {tau0*1e9:.1f} ns")
print(f"Ten years: {target:.5e} s")
print(f"Thermal energy kB*T: {kB*T:.4e} J")
print(f"ln(tau/tau0) = barrier/(kB*T): {log_ratio:.3f} (no unit)")
print(f"Barrier: {barrier:.4e} J = {barrier/const.e:.3f} eV")
print(f"Required volume: {volume/nm**3:.1f} nm3")
print(f"Required base area: {volume/t/nm**2:.2f} nm2")
print(f"Required diameter: {d0/nm:.3f} nm")
for size in (8, 9, 10):
    print(f"Lifetime at diameter {size} nm: {lifetime(size*nm)/year:.3g} years")
print(f"d ln(tau)/d ln(d): {sensitivity:.2f} (no unit)")
print(f"First-passage time / high-barrier formula: {passage_ratio:.4f}")
print(f"First-passage d ln(time)/ds: {passage_slope:.4f} (no unit)")
print(f"Reversed fraction after ten years: {100*flipped:.1f} %")
print(f"Allowed reversed fraction: {100*allowed:.1f} %")
print(f"Dwell time for allowed fraction: {dwell_needed/year:.1f} years")
print(f"Diameter for allowed fraction: {d_retention/nm:.3f} nm")
print(f"Interface exchange J (rough): {J*1e3:.2f} mJ/m2")
print(f"Anisotropy per area K*t: {K*t*1e3:.2f} mJ/m2")
print(f"Coupling ratio j: {j:.4f} (no unit)")
print(f"Unfavoured-well barrier factor: {(1-j)**2:.4f} (no unit)")
print(f"Unfavoured-well lifetime: {coupled_life/year:.3f} years")
print(f"Diameter with interface exchange: {d_coupled/nm:.3f} nm")
print(f"Temperature of use: {T_use:.0f} K")
print(f"Neel temperature (rough): {T_N:.0f} K")
print(f"Hot lifetime, K fixed: {lifetime(d0, temp=T_use)/day:.2f} days")
print(f"K at temperature of use (model): {K_hot:.3e} J/m3")
hot_life = lifetime(d0, temp=T_use, aniso=K_hot)
print(f"Hot lifetime, K reduced: {hot_life/day:.3f} days")
print(f"Ten-year diameter when hot, K reduced: {d_hot/nm:.3f} nm")
print(f"Shorter attempt time: {short_attempt*1e12:.1f} ps")
print(f"Diameter with shorter attempt time: {d_short/nm:.3f} nm")
print(f"Exchange stiffness (rough): {stiffness*1e12:.1f} pJ/m")
print(f"Disc mode number q*d/2: {root:.4f} (no unit)")
print(f"Uniform-saddle diameter limit: {d_uniform/nm:.2f} nm")
print(f"Sublattice magnetization (rough): {sub_mag:.1e} A/m")
print(f"Exchange field (rough): {B_E:.0f} T")
print(f"Anisotropy field K/M: {B_A:.3f} T")
print(f"Barrier-top rate omega: {omega:.3e} 1/s")
print(f"Tunnelling crossover temperature: {T_cross:.2f} K")
print("finished without a failed check")
```

Printed output:

```
Thickness: 5.0 nm
Anisotropy at 300 K: 5.00e+05 J/m3
Temperature: 300 K
Attempt time: 1.0 ns
Ten years: 3.15576e+08 s
Thermal energy kB*T: 4.1419e-21 J
ln(tau/tau0) = barrier/(kB*T): 40.293 (no unit)
Barrier: 1.6689e-19 J = 1.042 eV
Required volume: 333.8 nm3
Required base area: 66.76 nm2
Required diameter: 9.219 nm
Lifetime at diameter 8 nm: 0.000475 years
Lifetime at diameter 9 nm: 1.5 years
Lifetime at diameter 10 nm: 1.23e+04 years
d ln(tau)/d ln(d): 80.59 (no unit)
First-passage time / high-barrier formula: 1.0260
First-passage d ln(time)/ds: 0.9621 (no unit)
Reversed fraction after ten years: 43.2 %
Allowed reversed fraction: 1.0 %
Dwell time for allowed fraction: 990.0 years
Diameter for allowed fraction: 9.731 nm
Interface exchange J (rough): 0.20 mJ/m2
Anisotropy per area K*t: 2.50 mJ/m2
Coupling ratio j: 0.0400 (no unit)
Unfavoured-well barrier factor: 0.9216 (no unit)
Unfavoured-well lifetime: 0.425 years
Diameter with interface exchange: 9.604 nm
Temperature of use: 353 K
Neel temperature (rough): 700 K
Hot lifetime, K fixed: 8.61 days
K at temperature of use (model): 4.338e+05 J/m3
Hot lifetime, K reduced: 0.092 days
Ten-year diameter when hot, K reduced: 10.737 nm
Shorter attempt time: 1.0 ps
Diameter with shorter attempt time: 9.978 nm
Exchange stiffness (rough): 10.0 pJ/m
Disc mode number q*d/2: 1.8412 (no unit)
Uniform-saddle diameter limit: 16.47 nm
Sublattice magnetization (rough): 6.0e+05 A/m
Exchange field (rough): 500 T
Anisotropy field K/M: 0.833 T
Barrier-top rate omega: 5.083e+12 1/s
Tunnelling crossover temperature: 6.18 K
finished without a failed check
```
